# Monotone level-set evolution of faceted oxidation pits

Before a simulated oxidation pit is fitted to an image, two choices must be made: the grid spacing, and the part of the outline from which edge speeds are read. On the 2 nm grid used below, facet centres move at their prescribed speeds to the digits shown, while the corners of a truncated triangular pit are displaced by almost 5 nm on average. With the first-order upwind scheme used here, halving the spacing reduces that displacement by only about $\sqrt2$. If the pit is a full triangle whose fast facets, four times as fast as the others, have disappeared, halving the spacing roughly halves the corner error. The reason lies in the edge kinetics, and it also dictates the numerical flux.

## The moving edge

Consider a pit one layer deep in a layered semiconductor, described in its plane by $\phi(\mathbf x,t)<0$. Its outward normal is $\mathbf n=\nabla\phi/|\nabla\phi|$. A point staying on the edge satisfies $\phi(\mathbf x(t),t)=0$, so $\phi_t+\dot{\mathbf x}\cdot\nabla\phi=0$. Since $\dot{\mathbf x}\cdot\mathbf n=v(\mathbf n)$,
$$
\phi_t+H(\nabla\phi)=0,\qquad H(\mathbf p)=|\mathbf p|\,v(\mathbf p/|\mathbf p|).
$$

Six facet normals $\mathbf n_i$, numbered anticlockwise, lie 60° apart. Facets A and B alternate, with speeds $0<v_A\le v_B$. Facet speeds do not determine the speed of an edge between two facet orientations. I assume that such an edge mixes its neighbours linearly:
$$
\mathbf p=\alpha\mathbf n_i+\beta\mathbf n_{i+1},\quad \alpha,\beta\ge0
\quad\Longrightarrow\quad H(\mathbf p)=\alpha v_i+\beta v_{i+1}.
$$
In that cone $H=\mathbf w_i\cdot\mathbf p$, where $\mathbf w_i\cdot\mathbf n_i=v_i$ and $\mathbf w_i\cdot\mathbf n_{i+1}=v_{i+1}$. Thus $\mathbf w_i$ is the velocity of the corner joining the two facets.

At $\mathbf n_i$ the linear pieces $\mathbf w_{i-1}$ and $\mathbf w_i$ agree, so their difference is tangential: $\mathbf w_i-\mathbf w_{i-1}=\ell_i\boldsymbol\tau_i$, with $\boldsymbol\tau_i$ anticlockwise. Take the product with $\mathbf n_{i+1}$. Because $\mathbf n_{i+1}=\mathbf n_i-\mathbf n_{i-1}$, we have $\mathbf w_{i-1}\cdot\mathbf n_{i+1}=v_i-v_{i-1}$. Also $\boldsymbol\tau_i\cdot\mathbf n_{i+1}=\sqrt3/2$. Hence
$$
\ell_i=\frac{2}{\sqrt3}(v_{i-1}+v_{i+1}-v_i),\qquad
\ell_B=\frac{2}{\sqrt3}(2v_A-v_B).
$$
This is the rate at which a facet lengthens. Replacing speeds by distances $d_i$ from the centre gives the lengths themselves:
$$
L_A=\frac{2}{\sqrt3}(2d_B-d_A),\qquad L_B=\frac{2}{\sqrt3}(2d_A-d_B).
$$
The sign of $\ell_i$ also says whether $H$ bends upwards or downwards at $\mathbf n_i$. Since $\ell_A>0$, $H$ is convex for $v_B\le2v_A$ and nonconvex for $v_B>2v_A$. At $v_B=2v_A$ a B facet keeps its length.

## The polygon to be reproduced

Let the initial pit be a convex hexagon with all six facets present, the A facets at distance $d_A$ from its centre and the B facets at $d_B$, and set $\phi_0=\max_i(\mathbf n_i\cdot\mathbf x-d_i)$. Its evolution is
$$
P(t)=\{\mathbf x:\mathbf n_i\cdot\mathbf x\le d_i+v_it\ \text{for every }i\}.
$$

At kinks the equation is understood in the viscosity sense, whose central property is comparison: a solution that starts above another stays above it. Each plane $\mathbf n_i\cdot\mathbf x-d_i-v_it$ solves the equation, because $H(\mathbf n_i)=v_i$, and starts below $\phi_0$. It stays below $\phi$, so the pit lies within $P(t)$.

For the opposite inclusion, take a small $\varepsilon>0$ and
$$
u=\max\Bigl[-\varepsilon,\ \max_i(\mathbf n_i\cdot\mathbf x-d_i-v_it)\Bigr].
$$
Initially $u\ge\phi_0$. If $u$ is a supersolution, then $\phi\le u$, and the interior of $P(t)$, where $u<0$, belongs to the pit. A smooth function touching $u$ from below at a kink has gradient $\sum\lambda_i\mathbf n_i$ and time derivative $-\sum\lambda_iv_i$, with nonnegative weights on the planes that meet there. The constant $-\varepsilon$ adds zero to both. The supersolution condition is therefore
$$
H\Bigl(\sum\lambda_i\mathbf n_i\Bigr)\ge\sum\lambda_iv_i .
$$

Choose $\varepsilon$ smaller than $d_A$, $2d_A-d_B$ and $2d_B-d_A$. For $v_B\le2v_A$, every level of $u$ above $-\varepsilon$ is then a hexagon with all facets present. At most two neighbouring planes meet, and the condition is an equality. For $v_B>2v_A$, planes $A_1,B,A_2$ may meet where B disappears. Take $\lambda_1\ge\lambda_3$; the other case is its mirror image. Since $\mathbf n_{A_1}+\mathbf n_{A_2}=\mathbf n_B$,
$$
\lambda_1\mathbf n_{A_1}+\lambda_2\mathbf n_B+\lambda_3\mathbf n_{A_2}
=(\lambda_1-\lambda_3)\mathbf n_{A_1}+(\lambda_2+\lambda_3)\mathbf n_B.
$$
Thus $H$ equals $(\lambda_1-\lambda_3)v_A+(\lambda_2+\lambda_3)v_B$. Subtracting $(\lambda_1+\lambda_3)v_A+\lambda_2v_B$ leaves $\lambda_3(v_B-2v_A)\ge0$. Setting $\lambda_2=0$ covers two A planes meeting after B has gone. This proves the polygon formula in both regimes.

For $v_B>2v_A$, the B facets close when $2(d_A+v_At)=d_B+v_Bt$, or
$$
t_*=\frac{2d_A-d_B}{v_B-2v_A}.
$$
The pit's extent in the B direction grows at $v_B$ before closure and at $2v_A$ afterwards. The late outline no longer contains $v_B$, so a triangle cannot supply its value.

The mixing law matters. If an intermediate orientation moved more slowly than the law states, its own moving line could cut off a corner and appear as a new edge. Concave or merging pits also lie outside the proof.

## What the naive scheme breaks

Inside one cone the equation is advection, $\phi_t+\mathbf w\cdot\nabla\phi=0$. In one dimension, with positive speed $w$, a forward time step and a centred difference give
$$
\phi_j^{\rm new}=\phi_j-\frac c2(\phi_{j+1}-\phi_{j-1}),\qquad c=\frac{w\,\Delta t}{h}.
$$
A mode $e^{ij\theta}$ is multiplied by $1-ic\sin\theta$, whose squared magnitude is $1+c^2\sin^2\theta$. It grows for every nonzero $c$ unless $\sin\theta=0$. Moreover, $\phi_{j+1}$ has the negative coefficient $-c/2$: raising an old value lowers a new one. The scheme has lost the comparison property that selected the polygon.

The upwind difference restores it:
$$
\phi_j^{\rm new}=(1-c)\phi_j+c\,\phi_{j-1},\qquad 0\le c\le1.
$$
In two dimensions, let $F_k$ be $\mathbf w_k\cdot\nabla\phi$ with a backward difference for each positive component of $\mathbf w_k$ and a forward difference for each negative one. The update $\phi-\Delta t\,F_k$ has nonnegative coefficients if
$$
\Delta t\,(|w_{k,x}|+|w_{k,y}|)\le h.
$$

The forms must still be combined. For convex $H$, a piecewise linear function is the maximum of its pieces, so the flux is $\max_kF_k$. Using this maximum for nonconvex $H$ is a second naive choice, and it changes the physics. If $\mathbf w_1$ joins $A_1$ to B, then
$$
\mathbf w_1\cdot\mathbf n_{A_2}=\mathbf w_1\cdot(\mathbf n_B-\mathbf n_{A_1})=v_B-v_A.
$$
For $v_A=1$ and $v_B=4$ nm/min, the slow facet would receive a speed of at least 3 nm/min.

The cure follows from the downward bend at B. Let $\mathbf w_2$ join B to $A_2$. Then $(\mathbf w_2-\mathbf w_1)\cdot\mathbf p=\ell_B\boldsymbol\tau_B\cdot\mathbf p$. On the $A_1$ side of B, both factors on the right are nonpositive, so $\mathbf w_1$ gives the smaller form; on the $A_2$ side $\mathbf w_2$ does. Thus $H=\min(\mathbf w_1\cdot\mathbf p,\mathbf w_2\cdot\mathbf p)$ throughout this B sector.

Elsewhere this minimum must not exceed $H$. Continue anticlockwise from $A_2$ to $B'$ and $A_3$. At these three normals $\mathbf w_2$ gives $v_A$, $v_A-v_B$ and $-v_B$, none larger than $H$. Linearity extends the inequality to the cones between them, and reflection covers the remaining cones using $\mathbf w_1$. Therefore
$$
H(\mathbf p)=\max_{\text{three B sectors}}
\min(\mathbf w_1\cdot\mathbf p,\mathbf w_2\cdot\mathbf p),
\qquad v_B\ge2v_A.
$$
The numerical flux replaces each product by its upwind form. Since $\phi-\Delta t\max_kF_k=\min_k(\phi-\Delta t\,F_k)$, and similarly with maximum and minimum exchanged, the complete update is monotone at interior grid points when the time-step condition holds for all six corner velocities.

On a plane, forward and backward slopes agree, so the scheme advances a facet at its prescribed speed until corner errors reach it.

## Why two kinds of corner converge differently

While both neighbours survive, $H$ is linear between their normals. The corner is a contact: nothing in the equation sharpens a numerical smear. To leading order, with corners well separated, the form belonging to that corner controls the update. Its coefficients are probabilities of a random walk. In one step the walk moves by $h$ along $x$ with probability $\Delta t|w_x|/h$, along $y$ with probability $\Delta t|w_y|/h$, or stays put. The mean displacement is $\mathbf w\Delta t$.

Let $l_1,l_2$ be the two facet planes and $\mathbf g=\mathbf n_1-\mathbf n_2$. The walk's displacement along $\mathbf g$ has a variance per step equal to its mean square minus its squared mean. Multiplication by $t/\Delta t$ steps gives
$$
\sigma^2=t\left[h(|w_x|g_x^2+|w_y|g_y^2)-\Delta t(\mathbf w\cdot\mathbf g)^2\right].
$$
Since $\max(l_1,l_2)=\frac12(l_1+l_2)+\frac12|l_1-l_2|$, the value at the exact corner is half the mean magnitude of the fluctuation $Y$. For many steps $Y$ is nearly Gaussian, and
$$
\phi_{\rm corner}\simeq\tfrac12\langle|Y|\rangle=\frac{\sigma}{\sqrt{2\pi}}\propto\sqrt h
$$
at fixed $\Delta t/h$. Positive $\phi$ means that the computed pit falls short of the corner.

For the missing area, use $s=l_1-l_2$ and $m=(l_1+l_2)/2$. The gap between the two fronts in $m$ is $\frac12(\langle|s+Y|\rangle-|s|)$. For a cutoff $M>|Y|$,
$$
\int_{-M}^{M}(|s+Y|-|s|)\,ds
=\tfrac12[(M+Y)^2+(M-Y)^2]-M^2=Y^2.
$$
The change of variables has determinant $|\mathbf n_1\times\mathbf n_2|=\sqrt3/2$. The missing area per corner is therefore $(\sigma^2/2)/(\sqrt3/2)=\sigma^2/\sqrt3$, proportional to $h$.

When B has vanished, its neighbours meet in a shock. Move with the tip at velocity $2v_A\mathbf n_B$, and write the gradient as $\frac12\mathbf n_B+q\boldsymbol\tau_B$. The facets have $q=\pm\sqrt3/2$. Between them, $H$ exceeds its facet value $v_A$ by
$$
G(q)=G_0\left(1-\frac{2|q|}{\sqrt3}\right),\qquad G_0=\frac{v_B-2v_A}{2}.
$$
Approximate the upwind smearing by one diffusion coefficient $D\propto h$ on both sides. With $y$ the distance from the tip along $\boldsymbol\tau_B$, a steady profile obeys $Dq'=G(q)$. For $y>0$ and $q(0)=0$,
$$
q=\frac{\sqrt3}{2}\left(1-e^{-y/\lambda}\right),\qquad
\lambda=\frac{\sqrt3D}{2G_0}.
$$
The corner error is $\int_0^\infty(\sqrt3/2-q)\,dy=3D/(4G_0)$, proportional to $h$. Because $\lambda$ is also proportional to $h$, refinement never resolves the layer; the estimate gives the power of $h$, not a reliable coefficient. It fails as $v_B\to2v_A$, where the sharpening disappears and the layer has no time to become steady.

## Two pits on the same grids

Take $d_A=100$ nm, $d_B=140$ nm, $v_A=1$ nm/min and a duration of 100 min. The initial lengths are $L_A=208$ nm and $L_B=69$ nm. The crystal is rotated by 10° against the grid. The square box extends 480 nm from its centre in each axis direction, with linear extrapolation at its boundary. Time steps are at most 0.9 of the monotonicity limit. The front is located by cubic-spline interpolation and bisection.

For $v_B=1.5$ nm/min, the final distances are $100+100=200$ nm and $140+150=290$ nm. The lengths become 439 and 127 nm. Summing triangles from the centre gives the area $\frac32(d_AL_A+d_BL_B)=186\,888$ nm². On the 2 nm grid, the distances along the facet normals give mean speeds of 1.000 and 1.500 nm/min. Corner values averaged over six corners, and total missing areas, are:

| $h$ (nm) | $\phi_{\rm corner}$, grid / theory (nm) | area, grid / theory (nm²) |
|---|---|---|
| 8 | 8.24 / 8.22 | 1686 / 1666 |
| 4 | 5.82 / 5.81 | 833 / 833 |
| 2 | 4.11 / 4.11 | 416 / 417 |

From 4 to 2 nm the observed powers of $h$ are 0.50 and 1.00. Along the corner bisector $\phi$ has slope $\cos30^\circ$ in the exact planes, so the mean finest-grid displacement is $4.11/0.866=4.7$ nm. The random-walk estimate puts individual corners between about 2 and 6.5 nm, depending on their direction relative to the grid. Reducing $\phi_{\rm corner}$ to 1 nm would, by the square-root law, require $h\simeq2/4.11^2=0.12$ nm. That is finer than the atomic row spacing of the example material. The square-root law belongs to the first-order scheme: second-order (ENO) slopes in the same flux, which give up strict monotonicity, raise the power to about 2/3 and lower $\phi_{\rm corner}$ to about 1.9 nm at $h=2$ nm. Refining the first-order scheme is a poor way to recover these corners; extending the measured facet lines to their intersection is better when the facets are long compared with the smear.

For $v_B=4$ nm/min, closure occurs at $t_*=(200-140)/(4-2)=30$ min. The B extent is then $140+4\times30=260$ nm, and after another 70 min at 2 nm/min it is 400 nm. On the 2 nm grid its mean speed is 4.00 nm/min during the first 10 min and 2.00 nm/min from 60 to 100 min. Mean corner values for $h=8,4,2$ nm are 5.04, 2.61 and 1.26 nm; the power between the first and last is 1.00. The two halvings reduce the error by factors of 1.93 and 2.08. The layer estimate gives a factor of 2 each time. The unevenness is no larger than the effect of where the tips fall among the nodes: shifting the grid by a fraction of $h$ moves the mean $\phi_{\rm corner}/h$ between about 0.62 and 0.65. Because the layer is unresolved, bilinear instead of cubic interpolation raises these means by 11 to 14%, and the three tips differ from one another by more than a factor of 3. On the finest grid the three tips lie on average at 397.5 nm, short by 2.5 nm, and the area is 207 820 nm² against 207 846 nm² for the exact triangle.

## Relation to MoS₂

Triangular pits form when MoS₂ is heated in oxygen, and the example is set near 600 K and 150 Torr O₂. The speeds are rough choices for that regime, not fitted rates. With a rough activation energy $E_a=1.5$ eV, the factor $\exp[(E_a/k)(1/600-1/605)]$, temperatures in kelvin, raises the speeds by 27% for a 5 K error. The 100 nm advance of an A facet would become about 127 nm. If A and B had different activation energies, the speed ratio $v_B/v_A$ would vary with temperature and could cross 2, changing the shape.

Edge energy is neglected too. Advancing one facet of the hexagon by $\delta$ lengthens the perimeter by $2\tan30^\circ\,\delta$. For a rough edge energy of 5 eV/nm, taken equal on A and B edges, and a lattice constant of 0.316 nm, the work on the shortest initial facet is 7.2 meV per MoS₂ unit. If all of it entered the reaction barrier, that facet would at first slow by 13%, an upper estimate at its initial length for equal edge energies. With unequal energies the work on a B facet is proportional to $2\gamma_A-\gamma_B$; for $\gamma_A=6$ and $\gamma_B=4$ eV/nm it is 11.5 meV and the slowing 20%. The work per unit varies inversely with facet length, so the neglected effect grows as a B facet closes. Independent removal of the 365 atomic rows in a 100 nm advance would give 5% counting noise. Kinetic gas theory gives $3.8\times10^8$ O₂ impacts per nm² per second. Oxidation to MoO₃ and SO₂ at 4 nm/min, for a layer 0.62 nm thick, needs about 4.4. Only about one impact in $10^8$ has to react, so the total supply of O₂ is ample. This count does not show that oxygen uptake is fast: only a fraction $e^{-E/kT}$ of impacts carries normal energy above $E$, which is $2.5\times10^{-13}$ for 1.5 eV at 600 K, so direct impact could sustain these speeds only over a barrier below about 0.95 eV. Residual oxide, slow kink nucleation on short facets and opening of deeper layers remain outside the model. For these inputs, a few kelvin of temperature error moves the facets farther than the grid displaces the corners.
